Threshold divergence of LO-phonon emission in a single-subband quantum wire

**Problem**

An electron of effective mass m moves freely along x in the lowest subband of a quantum wire. Its normalised transverse state is φ(y,z), and its axial kinetic energy is E = ħ²k²/2m. It interacts with bulk longitudinal optical (LO) phonons of fixed energy ħω and thermal occupation N through the Fröhlich coupling. Final electron states are empty and have no energy width. Emission into other subbands is excluded. Let ε = E − ħω be the energy above threshold.

(a) Derive the golden-rule emission rate W and show that it diverges as ε^(−1/2) when ε → 0⁺. Find the prefactor.

(b) For |φ|² = exp(−r²/a²)/(πa²), find the first correction to this law.

(c) Evaluate the result for a GaAs-like wire at 300 K with m = 0.067 m₀, ħω = 36 meV, relative permittivities 10.9 (high-frequency) and 12.9 (static), and a = 4 nm. Where can the golden rule be trusted?

**Hints**

1. Fix the coupling strength by requiring that phonon exchange between two static charges turns high-frequency screening into static screening.

2. Axial momentum is conserved, transverse momentum is not. Do the transverse phonon integral first and give it a name.

3. Ask which quantities vanish at threshold: the final electron wavevector, the phonon wavevector, or both?

4. For (b), expand in the final wavevector. Odd powers cancel between forward and backward final states.

5. For (c), compare ħW with ε.

**Solution**

*Coupling strength.* Write the interaction as a sum over phonon wavevectors Q of M exp(iQ·r) b + h.c., where b removes a phonon. With static charges at r₁ and r₂, each mode has the Hamiltonian ħω b†b + g b + g* b†, with g = M[exp(iQ·r₁) + exp(iQ·r₂)]. Completing the square lowers its energy by |g|²/ħω, and

|g|² = |M|²[2 + 2cos Q·(r₁−r₂)].

The part that depends on separation is −(2|M|²/ħω) cos Q·(r₁−r₂). The Coulomb energy screened by the high-frequency response alone has the coefficient e²/(Vε_∞Q²), where V is the crystal volume and permittivities are absolute. The sum must be the statically screened value:

e²/(Vε_∞Q²) − 2|M|²/ħω = e²/(Vε_sQ²).

Therefore

|M|² = e²ħωκ/(2VQ²), κ = 1/ε_∞ − 1/ε_s.

*Golden rule.* Split Q into an axial part q and a transverse part p. The axial plane waves enforce k_f = k − q. The transverse states contribute the factor

F(p) = ∫ |φ|² exp(−ip·r) d²r.

Emission carries the factor N + 1, so

W = (2π/ħ)(N+1) Σ_Q |M|² |F(p)|² δ(ħ²k_f²/2m − ε).

Replace the sum by V/(2π)³ ∫dq ∫d²p and define

I(q) = ∫ d²p |F(p)|²/(q² + p²).

The constants combine as (2π/ħ)(e²ħωκ/2)/(8π³) = e²ωκ/(8π²). At fixed k, integrating over q is the same as integrating over k_f:

W = [e²ωκ(N+1)/(8π²)] ∫ dk_f I(|k−k_f|) δ(ħ²k_f²/2m − ε).

*Energy conservation.* For ε < 0 the delta function has no root and W = 0. For ε > 0 the roots are k_f = ±k′, with k′ = √(2mε)/ħ. The derivative of its argument has magnitude ħ²k′/m at each root, so each root has weight m/(ħ²k′):

W = [e²ωκ(N+1)/(8π²)] · [m/(ħ²k′)] · [I(k−k′) + I(k+k′)].

*Threshold.* As ε → 0⁺, k′ → 0 and k → k₀ = √(2mω/ħ). The electron gives up all its axial momentum, so the phonon wavevector tends to k₀, which is not zero.

It remains to show that I(k₀) is finite and positive. Since 1/(q²+p²) ≤ 1/q², Parseval's theorem gives

I(q) ≤ (1/q²) ∫|F|² d²p = (2π)² ∫|φ|⁴ d²r / q²,

which is finite for any bounded normalised φ. It is positive because F(0) = 1 and F is continuous. The same kind of bound applies to the q-derivatives of the integrand, so I is smooth for q > 0.

The last bracket in W therefore tends to 2I(k₀), while

m/(ħ²k′) = √(m/2)/(ħ√ε).

Hence

W → C/√ε, C = e²ωκ(N+1)√(m/2) I(k₀)/(4π²ħ).

The divergence comes from the one-dimensional density of final states at the subband bottom. The shape of φ changes C but not the exponent. As a numerical test, the phonon sum was evaluated with the delta function replaced by a Gaussian of standard deviation 0.01ε. Between ε = 10⁻⁵ħω and 10⁻⁴ħω, the log-log slope was −0.49998, both for the Gaussian wire of part (c) and for a hard-wall cylinder of radius 8 nm.

*First correction.* Expanding the bracket in k′ gives

I(k−k′) + I(k+k′) = 2I(k) + k′²I″(k) + O(k′⁴).

The initial wavevector also moves with energy: k = √(k₀²+k′²) ≈ k₀ + k′²/(2k₀). Thus 2I(k) ≈ 2I(k₀) + k′²I′(k₀)/k₀. Since k′²/k₀² = ε/ħω,

W√ε/C = 1 + Aε/ħω + O((ε/ħω)²),

A = k₀²[I″(k₀) + I′(k₀)/k₀]/[2I(k₀)].

For the Gaussian wire, F = exp(−p²a²/4). With u = p² and d²p → π du,

I(q) = π ∫₀^∞ du exp(−ua²/2)/(q²+u).

Put t = (q²+u)a²/2 and s = q²a²/2. Then

I = πG(s), G(s) = eˢ ∫ₛ^∞ (e⁻ᵗ/t) dt = eˢE₁(s).

Differentiation gives G′ = G − 1/s and G″ = G − 1/s + 1/s². Because ds/dq = qa²,

I′/q = πa²G′, I″ = πa²(G′ + 2sG″).

Their sum is 2πa²(G′ + sG″) = 2πa²[(1+s)G − 1]. With s₀ = k₀²a²/2,

A = 2s₀[1 + s₀ − 1/G(s₀)].

*Thick-wire limit.* For s₀ ≫ 1, G ≈ 1/s₀, so C falls as 1/a² when m, ω and N are fixed. The single-subband result then holds only in a narrow window above threshold, because emission into the next subbands opens once ε reaches the level spacing. The Gaussian is the ground state of an isotropic harmonic well with level spacing ħ²/(ma²), and the ratio of this spacing to ħω is 1/s₀.

*Numbers.* With ħ²/m = 1.1373 eV nm²,

k₀ = √(2 × 0.036/1.1373) = 0.2516 nm⁻¹,
s₀ = (0.2516 × 4)²/2 = 0.506,
I(k₀) = π × 0.916 = 2.88.

The occupation is N = 0.331, ω = 5.47×10¹³ s⁻¹, and κε₀ = 0.01422. Since √(m/2)/ħ = 1/√(2ħ²/m),

C = (e²/ε₀) × 0.01422 × 5.47×10¹³ s⁻¹ × 1.331 × 2.88 / [4π²√(2 × 1.1373 eV nm²)].

Inserting e and ε₀ and converting eV^(1/2) to meV^(1/2) gives C = 2.86×10¹³ meV^(1/2) s⁻¹. The correction coefficient is

A = 2 × 0.5065 × (1.5065 − 1/0.9160) = 0.42.

Three energies show how the law and its validity compare:

ε = 1 meV: W = 2.90×10¹³ s⁻¹, W√ε/C = 1.012, ħW/ε = 19
ε = 10 meV: W = 1.00×10¹³ s⁻¹, W√ε/C = 1.105, ħW/ε = 0.66
ε = 30 meV: W = 6.6×10¹² s⁻¹, W√ε/C = 1.27, ħW/ε = 0.15

The golden rule assumes that the rate varies little over an energy of order ħW. Near threshold W varies on the scale ε, so ħW ≪ ε is needed. Equality, using the leading law, occurs at

ε_c = (ħC)^(2/3) = (36 × 2.863/5.469)^(2/3) meV = 7.1 meV,

where ħ was written as ħω/ω. For this wire the inverse square root is accurate to about 1 % at 1 meV, but the golden rule has already failed there. Where ħW/ε has dropped to 0.15, the full rate lies 27 % above the leading law. The divergence is a true property of the unbroadened formula; it does not predict an unlimited rate in a wire.

**Variation 1: electrons spread over an energy window**

Find the mean rate for electrons distributed uniformly over 0 < ε < Δ.

The singularity is integrable. Using ∫₀^Δ ε^(−1/2) dε = 2√Δ and ∫₀^Δ ε^(1/2) dε = (2/3)Δ^(3/2),

⟨W⟩ = (C/Δ)[2√Δ + (A/ħω)(2/3)Δ^(3/2)] = (2C/√Δ)[1 + AΔ/(3ħω)],

with relative corrections of order (Δ/ħω)². For Δ = 5 meV,

⟨W⟩ = (2 × 2.863×10¹³/√5)(1 + 0.42 × 5/108) s⁻¹ = 2.61×10¹³ s⁻¹.

Numerical integration of the full unbroadened rate also gives 2.61×10¹³ s⁻¹. A finite mean does not repair the golden rule, since this whole window lies below ε_c.

**Variation 2: a final state with a finite lifetime**

The electron left at the subband bottom can absorb a phonon. Estimate how this limits the peak.

Absorption from k = 0 leads to k_f = ±k₀, again with phonon wavevector k₀. Compared with the leading emission rate, N+1 becomes N and k′ becomes k₀, which means ε becomes ħω:

W_abs = [N/(N+1)] C/√(ħω) = (0.3306/1.3306)(2.863×10¹³/6) s⁻¹ = 1.19×10¹² s⁻¹.

The corresponding Lorentzian half-width is γ = ħW_abs/2 = 0.39 meV. Keep γ constant and I at I(k₀). The rate becomes

W_b = C ∫₀^∞ (dx/√x) (γ/π)/[(x−ε)²+γ²].

Extend the integral to negative x, with 1/√x continued through the upper half-plane. The added part is purely imaginary. Closing the contour above picks up the pole at ε + iγ, so

W_b = C Re(ε+iγ)^(−1/2).

Set ε + iγ = (γ/sin θ)exp(iθ). Then W_b = Cγ^(−1/2) √(sin θ) cos(θ/2). Setting the logarithmic derivative to zero gives cot θ = tan(θ/2), or cos θ = 2sin²(θ/2) = 1 − cos θ. Thus θ = π/3, and the peak is

W_peak = (√3/2)^(3/2) C/√γ = 3.7×10¹³ s⁻¹ at ε = γ/√3 = 0.23 meV.

The peak is finite, and some emission now occurs below the nominal threshold. Yet ħW_peak = 24 meV is far larger than γ and than the energy ε at the peak, so the golden rule still fails there. The value shows what the final-state width alone would do to the formula; it is not a reliable decay rate.

**Comparison with a real wire**

The material parameters are rough values for GaAs. The 71 meV subband spacing represents strong confinement; gate-defined wires have much smaller spacings, roughly a few meV, and then many subbands matter at 300 K. Even here, a thermal population would have 12 % of its electrons in upper subbands. Intersubband emission from the lowest subband opens at E = 107 meV, but intersubband absorption opens already at E = 71 − 36 = 35 meV. These are parabolic-band values; in a fixed harmonic well, a nonparabolicity of about 0.6 eV⁻¹ lowers both by roughly 3 meV if they are measured as energies above the subband bottom rather than as ħ²k²/2m. Absorption is not part of W. At ε = 10 meV it adds to the total scattering rate about 12 % of W between subbands and 11 % within the lowest one. Near threshold the golden rule itself needs ε above ε_c ≈ 7 meV. For a single level coupled to all orders to a continuum that obeys the leading law, the complex energy solves z = ε − iħC/(2√z); its decay rate lies about 60 % below C/√ε at 1 meV, 10 % below at ε_c and 5 % below at 10 meV. Fluctuations of the wire width can matter as much: in a hard-wall wire of radius 8 nm, taking one atomic layer (0.28 nm) off the radius raises the subband bottom by about 4 meV. Very close to threshold the sharp final state also matters: at ε = 0.01 meV the unbroadened rate is 2.9×10¹⁴ s⁻¹, nearly eight times the broadened peak. The next three effects are estimated to be smaller. With φ held fixed, the same nonparabolicity lowers C by about 2 %; in a fixed confining well φ also narrows, which raises C, so even the sign of this small change depends on what is held fixed. At a line density of 10⁵ cm⁻¹, Pauli blocking removes at most about 8 % of the rate at the subband bottom, and static screening weakens the coupling amplitude by an estimated 5 % at most at threshold, where q = k₀. Forward emission above threshold has a smaller q, and the static estimate grows to about 6 % at ε = 10 meV and 8 % at 30 meV; evaluated at the phonon frequency instead, the random-phase estimate stays within about 2 % at these energies. Confined and interface phonon modes, which replace bulk modes in a real heterostructure, would change the coupling; their effect is not estimated here. Further values are in the numerical output.

Calculated quantities

```
effective mass = 0.067 m0; temperature = 300 K
LO phonon energy = 36.0 meV; wire radius parameter a = 4.0 nm
relative permittivities: high-frequency 10.9, static 12.9
kappa times epsilon_0 = 0.01422; phonon occupation N = 0.3306
omega = 5.4694e+13 1/s; hbar^2/m = 1.1373 eV nm^2
k0 = 0.2516 1/nm; s0 = 0.5065; G(s0) = 0.9160; I(k0) = 2.8777
C = 2.8628e+13 meV^0.5/s
correction coefficient A: formula 0.4201, from definition 0.4183
log-log slope: Gaussian wire -0.49998, hard-wall wire -0.49998
hard-wall wire radius = 8.0 nm
eps (meV) | W (1/s) | C/sqrt(eps) (1/s) | W sqrt(eps)/C | hbar W/eps
  0.01 | 2.8631e+14 | 2.8628e+14 | 1.00012 | 1.885e+04
  0.10 | 9.0635e+13 | 9.0529e+13 | 1.00117 | 596.6
  1.00 | 2.8958e+13 | 2.8628e+13 | 1.01154 | 19.06
 10.00 | 1.0003e+13 | 9.0529e+12 | 1.10500 | 0.6584
 30.00 | 6.6195e+12 | 5.2267e+12 | 1.26647 | 0.1452
mean rate over first 5 meV = 2.6087e+13 1/s
same mean from expansion = 2.6104e+13 1/s
eps_c where hbar C/sqrt(eps) = eps: 7.08 meV
absorption rate at subband bottom = 1.1854e+12 1/s
final-state half-width gamma = 0.390 meV
broadened peak: factor 0.8059, at eps = 0.225 meV
broadened peak rate = 3.694e+13 1/s; hbar times it = 24.3 meV
subband spacing = 71.1 meV
intersubband emission opens at E = 107.1 meV
thermal fraction in upper subbands = 12.4 %
nonparabolicity 0.6 1/eV: bottom mass +4.3 %, C -1.57 %
rough LO drop at zone edge = 5 meV, lattice = 0.565 nm
LO dispersion shift at typical wavevector = 0.0125 meV
line density = 1.0e+05 1/cm
Pauli blocking at subband bottom = 8.3 %
static screening of coupling amplitude, upper estimate = 4.7 %
intrasubband absorption at eps = 10 meV: 1.074e+12 1/s, 10.7 % of emission
```
